# Why the Si/Ge (001) valence-band offset depends on the substrate

Thin Si and Ge layers are grown coherently on a (001) substrate, so both take its in-plane lattice constant $a_\parallel$. The growth axis is $z$. Offsets are counted as $E(\mathrm{Ge})-E(\mathrm{Si})$, so a positive valence offset means that holes prefer Ge.

Two offsets are compared. The average offset $V_{\rm av}$ joins the means of the three uppermost valence bands at the zone centre. The top offset $V_{\rm top}$ joins the highest valence edges. The problem asks how each responds when the substrate is changed from Si to Ge, and what spin-orbit coupling and strain each contribute.

The model is linear in strain. The spin-orbit splitting $\Delta$ does not depend on strain, and neither does the interface dipole. The average offset of the unstrained crystals, $V_0=0.60$ eV, is an input and is not derived here. The material parameters are rough typical values:

| | $a$ (Å) | $C_{11}$ (GPa) | $C_{12}$ (GPa) | $\Delta$ (eV) | $b$ (eV) | $a_v$ (eV) |
|---|---|---|---|---|---|---|
| Si | 5.43 | 166 | 64 | 0.04 | −2.2 | 2.5 |
| Ge | 5.66 | 129 | 48 | 0.30 | −2.9 | 1.2 |

The deformation potentials $a_v$ and $b$ are defined in part (b).

## (a) Find the strain in each layer

**Solution.** The in-plane strain is fixed by the substrate:

$$\varepsilon_\parallel=\frac{a_\parallel-a}{a}.$$

The surface is free, so $\varepsilon_{zz}$ takes the value that minimises the elastic energy density

$$U=\tfrac12C_{11}(2\varepsilon_\parallel^2+\varepsilon_{zz}^2)+C_{12}(\varepsilon_\parallel^2+2\varepsilon_\parallel\varepsilon_{zz}).$$

Setting $\partial U/\partial\varepsilon_{zz}=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon_\parallel=0$ gives

$$\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\varepsilon_\parallel .$$

For Ge on Si, $\varepsilon_\parallel=(5.43-5.66)/5.66=-4.06\%$ and $\varepsilon_{zz}=+3.02\%$. The trace ${\rm Tr}\,\varepsilon=2\varepsilon_\parallel+\varepsilon_{zz}$, which is the relative volume change to first order in strain, is $-5.10\%$.

For Si on Ge, $\varepsilon_\parallel=+4.24\%$, $\varepsilon_{zz}=-3.27\%$ and ${\rm Tr}\,\varepsilon=+5.21\%$. A layer on a substrate of its own material is unstrained.

## (b) Find how strain moves the three valence orbitals, without spin

**Solution.** The valence top consists of three p-like states $p_x,p_y,p_z$, degenerate in the cubic crystal. Under strain along the cube axes, the twofold rotations about these axes survive. They give any two of the orbitals opposite signs under at least one rotation, so strain cannot mix them. To first order, cubic symmetry allows

$$E_i=A\,\varepsilon_{ii}+B\,({\rm Tr}\,\varepsilon-\varepsilon_{ii}).$$

Define $a_v=(A+2B)/3$ and $3b=A-B$. Then

$$E_i=a_v{\rm Tr}\,\varepsilon+3b\left(\varepsilon_{ii}-\tfrac13{\rm Tr}\,\varepsilon\right).$$

The bracket sums to zero over $i$, so the mean moves by $a_v{\rm Tr}\,\varepsilon$ alone. For (001) strain, $\varepsilon_{zz}-\frac13{\rm Tr}\,\varepsilon=\frac23(\varepsilon_{zz}-\varepsilon_\parallel)$. Measured from the mean, the energies are therefore

$$E_z=\delta,\qquad E_x=E_y=-\frac{\delta}{2},\qquad \delta=2b(\varepsilon_{zz}-\varepsilon_\parallel).$$

The sign of $b$ follows from a bond picture. Each atom has four neighbours, with bond directions $\mathbf n$. The p orbitals couple through $V_\sigma>0$ along a bond and $V_\pi<0$ across it. At the zone centre the coupling between like orbitals on the two atoms of the cell is

$$M_i=4\left[n_i^2V_\sigma+(1-n_i^2)V_\pi\right].$$

The s–p couplings cancel because $\sum\mathbf n=0$. With $M_i>0$, the valence state is the bonding one, at energy $-M_i$. The four bonds stay equal in length, and to first order

$$n_z^2-n_x^2=\frac{(1+\varepsilon_{zz})^2-(1+\varepsilon_\parallel)^2}{2(1+\varepsilon_\parallel)^2+(1+\varepsilon_{zz})^2}\approx\tfrac23(\varepsilon_{zz}-\varepsilon_\parallel).$$

Hence $E_z-E_x=-\frac83(V_\sigma-V_\pi)(\varepsilon_{zz}-\varepsilon_\parallel)$. This must equal $3b(\varepsilon_{zz}-\varepsilon_\parallel)$, so $b=-\frac89(V_\sigma-V_\pi)<0$. Stretching along $z$ turns the bonds towards $z$, which strengthens the $p_z$ bonding and lowers the $p_z$ valence state.

Thus in-plane compression has $\delta<0$ and in-plane tension has $\delta>0$:

$$\delta_{\rm Ge\,on\,Si}=2(-2.9)(0.0302+0.0406)=-0.411\ \text{eV},$$
$$\delta_{\rm Si\,on\,Ge}=2(-2.2)(-0.0327-0.0424)=+0.330\ \text{eV}.$$

## (c) Add spin-orbit coupling and find the three band edges

**Solution.** The coupling within the p states is $(\Delta/3)\,\mathbf L\cdot\boldsymbol\sigma$, with $L=1$. Write

$$\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+,\qquad \sigma_\pm=\tfrac12(\sigma_x\pm i\sigma_y).$$

The states $|m=\pm1\rangle$ are built from $p_x$ and $p_y$ and have strain energy $-\delta/2$. The state $|0\rangle$ is $p_z$ and has strain energy $\delta$.

The state $|1\uparrow\rangle$ has no partner with the same total $J_z$. It is the heavy hole, with

$$E_{\rm HH}=\frac{\Delta}{3}-\frac{\delta}{2}.$$

The states $|1\downarrow\rangle$ and $|0\uparrow\rangle$ share $J_z=\frac12$. Since $L_-|1\rangle=\sqrt2\,|0\rangle$, their block is

$$\begin{pmatrix}-\frac{\Delta}{3}-\frac{\delta}{2}&\frac{\sqrt2\Delta}{3}\\[2pt]\frac{\sqrt2\Delta}{3}&\delta\end{pmatrix}.$$

Half the trace is $-\Delta/6+\delta/4$. The squared difference of the diagonal elements plus four times the squared coupling is

$$R^2=\left(\frac{\Delta}{3}+\frac{3\delta}{2}\right)^2+\frac{8\Delta^2}{9}=\Delta^2+\Delta\delta+\frac94\delta^2 .$$

The edges are therefore

$$E_\pm=-\frac{\Delta}{6}+\frac{\delta}{4}\pm\frac R2 .$$

The other three states are time-reversed partners with the same energies. At $\delta=0$ the edges are $\Delta/3$ (twice) and $-2\Delta/3$, so $\Delta$ is indeed the splitting. For every $\delta$ the three edges sum to zero, so spin-orbit coupling does not move the band mean in this model.

## (d) Which edge is highest, and how far does strain raise it?

**Solution.** Compare the two candidates:

$$E_{\rm HH}-E_+=\tfrac12\left[\left(\Delta-\tfrac32\delta\right)-R\right],\qquad \left(\Delta-\tfrac32\delta\right)^2-R^2=-4\Delta\delta .$$

For $\delta<0$ the bracket $\Delta-\frac32\delta$ is positive and its square exceeds $R^2$, so the heavy hole is on top. For $\delta>0$ either $\Delta-\frac32\delta$ is negative or its square is below $R^2$. In both cases $E_+$ is on top.

Let $t$ be the top edge measured from the mean, and $r=t-\Delta/3$ its rise due to strain. Under compression

$$r=\frac{|\delta|}{2},$$

whatever the value of $\Delta$. Under tension $r=-\frac{\Delta}{2}+\frac{\delta}{4}+\frac R2$. Two ways of completing the square bound it:

$$R^2=\left(\Delta+\tfrac{\delta}{2}\right)^2+2\delta^2\ \Rightarrow\ r>\frac{\delta}{2},\qquad R^2=\left(\Delta+\tfrac32\delta\right)^2-2\Delta\delta\ \Rightarrow\ r<\delta .$$

Strain of either sign thus raises the top edge relative to the mean. The unstrained crystal sits at a cusp-like minimum of $t$.

For Ge on Si, $r=0.411/2=0.206$ eV and $t=0.100+0.206=0.306$ eV. For Si on Ge, the formula gives $t=0.3308$ eV and $r=0.3308-0.0133=0.3175$ eV, quoted below as 0.331 and 0.317 eV.

## (e) What decides where the rise under tension lies between $\delta/2$ and $\delta$?

**Solution.** Let $w$ be the $p_z$ weight of the state at $E_+$. The derivative of an eigenvalue is the expectation value of the derivative of the Hamiltonian, so

$$\frac{dt}{d\delta}=w\cdot1+(1-w)\left(-\tfrac12\right)=\frac{3w-1}{2}.$$

At $\delta\to0^+$ the eigenvector of the block at energy $\Delta/3$ satisfies $-\frac{2\Delta}{3}c_1+\frac{\sqrt2\Delta}{3}c_0=0$. Hence $c_0=\sqrt2\,c_1$, $w=\frac23$, and the slope is $\frac12$. As $\delta$ grows, the diagonal elements separate by $\Delta/3+3\delta/2$ while their coupling stays fixed. The weight then tends to 1, and so does the slope.

For $\delta\gg\Delta$, second-order perturbation theory from $p_z$ gives

$$t\approx\delta+\frac{2\Delta^2/9}{3\delta/2}=\delta+\frac{4\Delta^2}{27\delta}.$$

In the opposite limit, $\Delta\gg\delta$, expanding $R\approx\Delta+\delta/2+\delta^2/\Delta$ gives $r\approx\delta/2+\delta^2/(2\Delta)$. Strong spin-orbit coupling locks the state into a fixed mixture of orbitals, which feels half the shift of a pure $p_z$ state.

Stretched Si is in the weak-coupling regime. Its top edge has $w=0.9986$ and slope $0.998$, and the correction $4\Delta^2/(27\delta)$ is 0.7 meV. With the same strain but very large $\Delta$, the rise would be 0.165 eV instead of 0.317 eV. The small spin-orbit splitting of Si therefore nearly doubles its response to tension.

## (f) Find both offsets on each substrate

**Solution.** Each band mean moves by its own $a_v{\rm Tr}\,\varepsilon$, and each top edge lies $t$ above its mean:

$$V_{\rm av}=V_0+a_v^{\rm Ge}{\rm Tr}\,\varepsilon^{\rm Ge}-a_v^{\rm Si}{\rm Tr}\,\varepsilon^{\rm Si},\qquad V_{\rm top}=V_{\rm av}+t_{\rm Ge}-t_{\rm Si}.$$

On Si, only Ge is strained:

$$V_{\rm av}=0.60+1.2(-0.0510)=0.539\ \text{eV},$$
$$V_{\rm top}=0.539+0.306-0.013\approx0.83\ \text{eV}.$$

On Ge, only Si is strained:

$$V_{\rm av}=0.60-2.5(0.0521)=0.470\ \text{eV},$$
$$V_{\rm top}=0.470+0.100-0.331\approx0.24\ \text{eV}.$$

On a relaxed SiGe alloy both layers are strained, Ge in compression and Si in tension. With the alloy lattice constant interpolated linearly, the offsets are:

| Ge fraction | $V_{\rm av}$ (eV) | $V_{\rm top}$ (eV) |
|---|---|---|
| 0 | 0.539 | 0.831 |
| 0.25 | 0.522 | 0.691 |
| 0.50 | 0.504 | 0.541 |
| 0.75 | 0.487 | 0.390 |
| 1 | 0.470 | 0.239 |

The first step in $V_{\rm top}$ is about 10 meV smaller than the others. Part (e) explains this: the Si edge starts with slope $\frac12$ and soon approaches slope 1. Its rise lags behind $\delta$ by $\Delta/3-(t-\delta)$. At the first alloy, where $\delta\approx0.08$ eV, the lag is already $13.3-2.5=10.8$ meV, and its final value is 12.6 meV. This fine feature belongs to the linear interpolation. The lattice constant of real SiGe lies below the straight line by roughly $0.027\,x(1-x)$ Å at Ge fraction $x$. That raises $V_{\rm top}$ by 13 to 17 meV on the three alloys and changes the steps by more than the lag does.

## (g) Separate the causes of the change from a Si to a Ge substrate

**Solution.** Subtract the two end cases. Below, the Ge strain is that on Si and the Si strain is that on Ge. For the averages,

$$\delta V_{\rm av}=-a_v^{\rm Si}{\rm Tr}\,\varepsilon^{\rm Si}-a_v^{\rm Ge}{\rm Tr}\,\varepsilon^{\rm Ge}=-0.130+0.061=-0.069\ \text{eV}.$$

A larger substrate increases the volume of both layers, so both band means rise, and the offset keeps only the difference. The top edges behave otherwise. Strained Ge has a raised edge, which enlarges the offset on Si. Strained Si has a raised edge, which reduces the offset on Ge. The two rises therefore add in the change:

$$\delta V_{\rm top}=\delta V_{\rm av}-r_{\rm Ge}-r_{\rm Si}=-0.069-0.206-0.317=-0.592\ \text{eV}.$$

With the present inputs this is 8.6 times the change of the average offset. The ratio itself is sensitive to the two $a_v$: the pair 2.05 and $-0.35$ eV for Si and Ge would give about 5, and the pair 2.38 and 2.23 eV about 50.

To isolate spin-orbit coupling, set both $\Delta$ to zero and hold everything else fixed. The top offset then goes from 0.744 eV on Si to 0.140 eV on Ge, a change of $-0.604$ eV. Strain alone produces the strong substrate dependence. Spin-orbit coupling raises the top offset by 0.087 eV on Si and 0.099 eV on Ge, so it acts mainly as a nearly constant addition.

Its effect on the change can be written in closed form. Without it the rises are $|\delta_{\rm Ge}|/2$ and $\delta_{\rm Si}$. The Ge term is the same as before, so the effect is

$$\delta_{\rm Si}-r_{\rm Si}=\frac{\Delta_{\rm Si}}{3}-(t_{\rm Si}-\delta_{\rm Si})=13.3-0.7=12.6\ \text{meV}.$$

The large splitting of Ge drops out, because compressed Ge has a heavy-hole top edge whose rise does not depend on $\Delta$.

## (h) How far can the numbers be trusted for real layers?

**Solution.** The input $V_0$ shifts every offset equally and leaves the changes untouched. The potentials $a_v$ matter more for the statement that the average barely changes. If the two were wrong by 1 eV in opposite directions, $\delta V_{\rm av}$ would move by $\pm0.103$ eV, more than its own size. The contribution $-0.523$ eV from the edge rises does not contain $a_v$.

Strains of 4% also test linearity. The bond model of part (b), with couplings falling as the inverse square of bond length, $b=-2.93$ eV and no spin-orbit coupling, gives relative departures of $+6.3\%$ for the rise in Ge on Si and $-6.4\%$ for Si on Ge. Scaled to the present layers these are $+13$ and $-21$ meV. They enter $\delta V_{\rm top}$ as $-13+21=+8$ meV. This small sum is a near-cancellation within the bond model and runs from $+4$ to $+12$ meV as the bond-length exponent goes from 0 to 4. For real Si and Ge the separate terms may differ from these by a factor of about two, so the correction is uncertain by some tens of meV. Nonlinear motion of the band means is not included in this estimate.

The parameters are near typical values for Si and Ge, but pure Ge on Si and pure Si on Ge are extreme cases: at this mismatch a layer stays coherent only when it is very thin, roughly a nanometre or so. Thicker layers can relax, for example through dislocations, and the results for full strain then no longer apply. A Ge layer relaxed by 10% on Si loses 14 meV of top offset. Full relaxation removes the rise of 0.206 eV and restores 0.061 eV of average offset, leaving about 0.69 eV instead of 0.83 eV. Layers of SiGe alloy on Si have less mismatch and correspondingly smaller shifts.

In thin layers the band edge is not the hole level. Take 1.5 nm of Ge between Si barriers on a Si substrate, near the limit of coherent growth and assumed here to be still fully strained. With a rough mass of $0.20\,m_e$ throughout, the first hole level lies 0.295 eV below the Ge edge. The barrier seen from that level is then about 0.54 eV, not 0.83 eV. With heavy-hole masses along [001] of about $0.20\,m_e$ in Ge and $0.28\,m_e$ in Si, the level lies about 0.27 eV below the edge instead. With the same mass, the amplitude of a hole at the Ge edge decays in Si over 0.48 nm on a Si substrate. On a Ge substrate the answer depends on $J_z$, which is conserved in this model for motion along $z$. The highest Si edge there has $J_z=\pm\frac12$. A hole with this $J_z$ enters two Si channels. About 70% of its weight lies on the highest edge and decays over 0.89 nm, which sets the far tail, and the rest decays over 0.50 nm. On a Si substrate the same $J_z$ decays over about 0.53 nm. A hole with $J_z=\pm\frac32$ sees the heavy-hole edge of Si, which lies 0.482 eV lower. Its barrier is $0.239+0.482\approx0.72$ eV and its decay length about 0.51 nm. The strong increase in leakage therefore concerns only the holes with $J_z=\pm\frac12$. Realistic Si masses along [001], about $0.28\,m_e$ for heavy holes and $0.18\,m_e$ for the $p_z$-like state, change 0.48, 0.51 and 0.89 nm to about 0.41, 0.44 and 0.95 nm and leave this conclusion intact.

Within the strained layer of each end case, the top edge is well separated from the next one on the thermal scale, although the separation vanishes as the strain goes to zero. At 300 K the thermal energy is 26 meV, while the two highest edges are 164 meV apart in Ge on Si and 482 meV apart in Si on Ge. The holes collect in Ge in both cases, however. On a Si substrate they occupy the heavy-hole edge alone. On a Ge substrate the Ge is unstrained and its heavy- and light-hole edges coincide, so both kinds are present unless confinement separates them.

## Values computed for the example and the checks

```
Rough inputs (lattice A; C11, C12 GPa; others eV)
Si: a=5.43 C11=166 C12=64 so=0.04 b=-2.2 av=2.5
Ge: a=5.66 C11=129 C12=48 so=0.30 b=-2.9 av=1.2
Unstrained average offset: 0.60 eV
Ge on Si: e_par=-4.06 %, e_zz=3.02 %, trace=-5.10 %
Si on Ge: e_par=4.24 %, e_zz=-3.27 %, trace=5.21 %
Splitting parameter d, Ge on Si: -0.411 eV
Splitting parameter d, Si on Ge: 0.330 eV
Top above mean, unstrained Ge: 0.100 eV
Top above mean, unstrained Si: 0.0133 eV
Top above mean, Ge on Si: 0.306 eV
Top above mean, Si on Ge: 0.331 eV
Rise of top by strain, Ge on Si: 0.206 eV
Rise of top by strain, Si on Ge: 0.317 eV
Same Si rise if spin-orbit were very large: 0.165 eV
p_z weight of top edge, Si on Ge: 0.9986
Slope dt/dd of top edge, Si on Ge: 0.9979
Weak spin-orbit term 4 so^2/(27 d), Si: 0.72 meV
Ge fraction, a_par (A), average offset (eV), top offset (eV)
  0.00  5.4300  0.539  0.831
  0.25  5.4875  0.522  0.691
  0.50  5.5450  0.504  0.541
  0.75  5.6025  0.487  0.390
  1.00  5.6600  0.470  0.239
Changes from Si substrate to Ge substrate:
  average, part from Si layer: -0.130 eV
  average, part from Ge layer: +0.061 eV
  average offset, total: -0.069 eV
  top minus average offset: -0.523 eV
  top offset, total: -0.592 eV = -592 meV
  ratio top/average change: 8.6
Top offset without spin-orbit, Si substrate: 0.744 eV
Top offset without spin-orbit, Ge substrate: 0.140 eV
Effect of spin-orbit on the change: +12.6 meV
Neglected effects:
  bond-model b: -2.93 eV
  nonlinear strain, Ge on Si: +6.3 %, +13 meV
  nonlinear strain, Si on Ge: -6.4 %, -21 meV
  average change if av err by 1 eV oppositely: +/-0.103 eV
  10 % relaxed Ge on Si, top offset: -14 meV
  rough hole mass: 0.20 m_e; Ge layer: 1.5 nm
  confined hole below Ge edge: 0.295 eV
  decay length in Si, Si substrate: 0.48 nm
  decay length in Si, Ge substrate: 0.89 nm
  thermal energy at 300 K: 25.9 meV
  top two edges apart, Ge on Si: 164 meV
  top two edges apart, Si on Ge: 482 meV
```
